**Full transmission through a perforated perfect conductor**

A symmetric perfect-conductor film with square holes below cutoff can transmit fully through surface resonances created by the holes. Here d is the period, a the hole side, h the film thickness, g the coupling to the open order, and y the ratio of the decay constant in the hole to the free-space wave number. The program asserts that the closed one-mode transmission formula agrees with a direct solution of the matching equations, and that its peak condition gives full transmission. With many hole modes, it asserts that the peaks lie beside the surface modes found without the radiating order, and that transmission stays below one half when the two nearly grazing TM orders are deleted. A separate time-domain grid solution, with zero electric field on the metal, must reproduce the main peak within 2 % in wavelength. For d = 1100 µm, a = 500 µm and h = 200 µm, the output places this peak at 1146 µm by both methods. It also shows a bound wave outside the light cone, whose decay constant away from the film is about a hundred times that of the surface wave on flat iridium of rough typical resistivity. The perfect conductor itself absorbs nothing. For a film coated with such iridium, a first-order estimate with only one mode on the hole walls gives an absorbed fraction of about 3 % at the main peak.

## Program and output

```python
"""Full transmission through a perforated PERFECT conductor, without plasmons.

Result under test: a film with square holes below cutoff transmits fully at
wavelengths set by surface waves that the holes themselves create.  With one
hole mode, T = 4 g^2 nu^2 / (4 g^2 nu^2 + (g^2 + A B)^2), where
  g = 8 a^2/(pi^2 d^2), b = Im G (sum over diffraction orders),
  y = kappa/k (kappa: decay constant in the hole), nu = y/sinh(kappa h),
  A = b + y tanh(kappa h/2), B = b + y coth(kappa h/2).
d: period, a: hole side, h: film thickness, all in micrometres.
Time factor exp(-i omega t); magnetic fields are multiplied by Z0.
A grid solution of Maxwell's equations in time serves as independent check.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq

d, a, h = 1100.0, 500.0, 200.0
pi = np.pi


class Hole:
    """Overlaps of plane waves (rows: p then s) with hole modes (columns)."""

    def __init__(self, side, kx=0.0, n_max=7, n_wave=20, m_step=2):
        self.n_wave = n_wave
        orders = np.arange(-n_wave, n_wave + 1)
        gx, gy = kx + 2*pi/d*orders, 2*pi/d*orders
        KX, KY = np.meshgrid(gx, gy, indexing="ij")
        self.kt = np.hypot(KX, KY).ravel()
        safe = np.where(np.hypot(KX, KY) == 0, 1.0, np.hypot(KX, KY))
        ux = np.where(np.hypot(KX, KY) == 0, 1.0, KX/safe)
        uy = KY/safe

        def transforms(p, k):
            plus = np.exp(0.5j*p*side)*side*np.sinc((p - k)*side/(2*pi))
            minus = np.exp(-0.5j*p*side)*side*np.sinc((p + k)*side/(2*pi))
            return (plus + minus)/2, (plus - minus)/2j

        columns, cut, is_tm = [], [], []
        for m in range(0, n_max, m_step):
            for n in range(1, n_max + 1, 2):
                p, q = m*pi/side, n*pi/side
                cx, sx = transforms(p, gx)
                cy, sy = transforms(q, gy)
                fx, fy = np.outer(cx, sy), np.outer(sx, cy)
                kc = np.hypot(p, q)
                norm = kc*side/(np.sqrt(2) if m == 0 else 2)
                fields = [(q*fx, -p*fy, False)]
                if m > 0:
                    fields.append((p*fx, q*fy, True))
                for ex, ey, tm in fields:
                    vp = (ux*ex + uy*ey)/(norm*d)
                    vs = (-uy*ex + ux*ey)/(norm*d)
                    columns.append(np.concatenate([vp.ravel(), vs.ravel()]))
                    cut.append(kc)
                    is_tm.append(tm)
        self.V = np.array(columns).T.copy()
        self.cut, self.tm = np.array(cut), np.array(is_tm)

    def p_row(self, i, j):
        return (i + self.n_wave)*(2*self.n_wave + 1) + j + self.n_wave

    def parts(self, lam, depth, drop=()):
        k = 2*pi/lam
        kz = np.sqrt(k**2 - self.kt**2 + 0j)
        Y = np.concatenate([k/kz, kz/k])
        Y[list(drop)] = 0
        G = self.V.conj().T @ (Y[:, None]*self.V)
        q = np.sqrt(k**2 - self.cut**2 + 0j)
        y_mode = np.where(self.tm, k/q, q/k)
        tangent = np.tan(q*depth/2)
        return Y, G, -1j*y_mode*tangent, 1j*y_mode/tangent

    def scatter(self, lam, depth, drop=()):
        _, G, even, odd = self.parts(lam, depth, drop)
        row = self.V[self.p_row(0, 0)]
        drive = 2*row.conj()
        fe = np.linalg.solve(G + np.diag(even), drive)
        fo = np.linalg.solve(G + np.diag(odd), drive)
        front, back = (fe + fo)/2, (fe - fo)/2
        return row @ front - 1, row @ back, front, back

    def T(self, lam, depth, drop=()):
        return abs(self.scatter(lam, depth, drop)[1])**2

    def response(self, lam, depth, carriers, removed=(), odd=False):
        """chi in the surface-wave condition (decay constant)/k = chi."""
        drop = list(carriers) + list(removed)
        _, G, de, do = self.parts(lam, depth, drop)
        M = -1j*(G + np.diag(do if odd else de))
        W = self.V[list(carriers)]
        return np.trace(W @ np.linalg.solve(M, W.conj().T)).real


def reflection_sign(lam, hole, depth):
    r, t = hole.scatter(lam, depth)[:2]
    return (r/t).imag


def full_peaks(hole, depth):
    lams = d*(1 + np.geomspace(1e-4, 0.4, 50))
    f = [reflection_sign(x, hole, depth) for x in lams]
    roots = [brentq(reflection_sign, lams[i], lams[i+1], args=(hole, depth),
                    xtol=1e-8)
             for i in range(len(lams) - 1) if f[i]*f[i+1] < 0]
    return [x for x in roots if hole.T(x, depth) > 0.99]


# ---- one hole mode: closed formulas against the linear equations ----
one = Hole(a, n_max=1)
g = 8*a**2/(pi**2*d**2)


def single(lam, depth):
    k = 2*pi/lam
    kap = np.sqrt((pi/a)**2 - k**2)
    G = one.parts(lam, depth)[1][0, 0]
    return G, kap, kap/k, kap/k/np.sinh(kap*depth)


def T_formula(lam, depth):
    G, kap, y, nu = single(lam, depth)
    A = G.imag + y*np.tanh(kap*depth/2)
    B = G.imag + y/np.tanh(kap*depth/2)
    return 4*g**2*nu**2/(4*g**2*nu**2 + (g**2 + A*B)**2)


for x in (1.002, 1.03, 1.1, 1.5):
    assert abs(single(x*d, h)[0].real/g - 1) < 1e-9
    assert abs(T_formula(x*d, h) - one.T(x*d, h)) < 1e-8


def peak_condition(lam, sign):
    G, kap, y, nu = single(lam, h)
    return G.imag + y/np.tanh(kap*h) - sign*np.sqrt(nu**2 - g**2)


one_peaks = [brentq(peak_condition, d*1.0001, d*1.4, args=(s,), xtol=1e-9)
             for s in (-1, 1)]
for lam in one_peaks:
    assert abs(one.T(lam, h) - 1) < 1e-6
_, kap1, y1, nu1 = single(one_peaks[1], h)
h_crit = np.arcsinh(y1/g)/kap1

thick = 1000.0
scan = d*(1 + np.geomspace(1e-3, 0.3, 250))
thick_max = max(one.T(x, thick) for x in scan)


def thick_condition(lam):
    G, kap, y, _ = single(lam, thick)
    return G.imag + y/np.tanh(kap*thick)


nu_t = single(brentq(thick_condition, d*1.0001, d*1.4), thick)[3]
thick_formula = 4*g**2*nu_t**2/(g**2 + nu_t**2)**2
assert thick > h_crit and thick_max < 0.99
assert abs(thick_max/thick_formula - 1) < 0.05   # nu drifts across the line

# ---- many hole modes ----
many = Hole(a)
peaks = full_peaks(many, h)
assert len(peaks) == 2
narrow, main = peaks
fine = Hole(a, n_max=11, n_wave=34)
main_fine = brentq(reflection_sign, main*0.985, main*1.02, args=(fine, h),
                   xtol=1e-5)
assert abs(main_fine/main - 1) < 0.005
half = brentq(lambda x: many.T(x, h) - 0.5, main, 1.6*d)
quality = main/(2*(half - main))

# Deleting the two nearly grazing TM orders must remove the peak.
side_orders = [many.p_row(1, 0), many.p_row(-1, 0)]
T_without = max(many.T(x, h, side_orders)
                for x in d*(1 + np.geomspace(1e-3, 0.4, 40)))
assert T_without < 0.5

# Surface modes with the radiating order removed lie next to the peaks.
zero = [many.p_row(0, 0)]


def folded_mode(lam, odd):
    return (np.sqrt((lam/d)**2 - 1)
            - many.response(lam, h, side_orders, zero, odd))


surface = [brentq(folded_mode, d*(1 + 1e-6), 1.4*d, args=(o,), xtol=1e-8)
           for o in (True, False)]
for lam_s, lam_p in zip(surface, peaks):
    assert abs(lam_p - lam_s) < 0.25*(lam_s - d)

# ---- truly bound wave outside the light cone ----
kx = 0.8*pi/d
light = 2*pi/kx
oblique = Hole(a, kx=kx, m_step=1)
carrier = [oblique.p_row(0, 0)]


def bound_condition(lam):
    return np.sqrt((lam/light)**2 - 1) - oblique.response(lam, h, carrier)


lam_bound = brentq(bound_condition, light*(1 + 1e-8), light*1.2, xtol=1e-8)
binding = np.sqrt((lam_bound/light)**2 - 1)
assert binding > 0.005
_, G_b, even_b, _ = oblique.parts(lam_bound, h)
sing = np.linalg.svd(G_b + np.diag(even_b), compute_uv=False)
assert sing[-1]/sing[0] < 1e-5      # a field exists without any incident wave

deep, lam_d = 5000.0, light*1.0001
large = Hole(a, kx=kx, n_max=5, n_wave=32, m_step=1)
small = Hole(a/2, kx=kx, n_max=5, n_wave=32, m_step=1)
chi_large = large.response(lam_d, deep, [large.p_row(0, 0)])
chi_small = small.response(lam_d, deep, [small.p_row(0, 0)])
k_d = 2*pi/lam_d
chi_simple = g*k_d/np.sqrt((pi/a)**2 - k_d**2)
assert 0 < chi_large < chi_simple
assert 6 < chi_large/chi_small < 12  # cube law, with lattice corrections


# ---- independent road: Maxwell's equations on a grid in time ----
def time_domain(n, steps, hole_half=None, film=4, pad=55, S=0.56):
    """Quarter cell: electric walls in x, magnetic walls in y (mirrors)."""
    nz = 2*pad + film
    Ex, Ey = np.zeros((n, n+1, nz+1)), np.zeros((n+1, n, nz+1))
    Ez, Hx = np.zeros((n+1, n+1, nz)), np.zeros((n+1, n, nz))
    Hy, Hz = np.zeros((n, n+1, nz)), np.zeros((n, n, nz+1))
    dHz, dHx = np.zeros((n, n+1, nz+1)), np.zeros((n+1, n+1, nz))
    edges = [(E[:, :, ::nz], E[:, :, 1:-1:nz-2]) for E in (Ex, Ey)]
    weight = np.ones(n+1)/n
    weight[[0, -1]] /= 2
    c1 = (S - 1)/(S + 1)
    tau, centre, w0 = 90.0, 400.0, 2*pi/(22*1.08)
    record = np.zeros(steps)
    for step in range(steps):
        Hx -= S*(Ez[:, 1:] - Ez[:, :-1] - Ey[:, :, 1:] + Ey[:, :, :-1])
        Hy -= S*(Ex[:, :, 1:] - Ex[:, :, :-1] - Ez[1:] + Ez[:-1])
        Hz -= S*(Ey[1:] - Ey[:-1] - Ex[:, 1:] + Ex[:, :-1])
        for D, H in ((dHz, Hz), (dHx, Hx)):
            D[:, 1:-1] = H[:, 1:] - H[:, :-1]
            D[:, 0] = 2*H[:, 0]
            D[:, -1] = -2*H[:, -1]
        old = [near.copy() for _, near in edges]
        Ex[:, :, 1:-1] += S*(dHz[:, :, 1:-1] - Hy[:, :, 1:] + Hy[:, :, :-1])
        Ey[1:-1, :, 1:-1] += S*(Hx[1:-1, :, 1:] - Hx[1:-1, :, :-1]
                                - Hz[1:, :, 1:-1] + Hz[:-1, :, 1:-1])
        Ez[1:-1] += S*(Hy[1:] - Hy[:-1] - dHx[1:-1])
        if hole_half is not None:       # perfect conductor: E = 0
            for E, top in ((Ex, pad+film+1), (Ey, pad+film+1), (Ez, pad+film)):
                E[hole_half:, :, pad:top] = 0
                E[:, hole_half:, pad:top] = 0
        u = step - centre
        Ex[:, :, 10] += np.exp(-(u/tau)**2)*np.cos(w0*S*u)
        for (end, near), before in zip(edges, old):
            end[:] = before + c1*(near - end)
        record[step] = Ex[:, :, nz-10].mean(axis=0) @ weight
    return record


def spectrum(record, lam_cells, S=0.56):
    return np.exp(2j*pi*S*np.outer(1/lam_cells, np.arange(len(record)))) @ record


cells = 22                              # per period; hole 10, film 4
assert abs(cells*a/d - 10) < 1e-9 and abs(cells*h/d - 4) < 1e-9
ratio = np.linspace(1.02, 1.2, 181)
grid_T = np.abs(spectrum(time_domain(11, 9000, 5), ratio*cells)
                / spectrum(time_domain(1, 1800), ratio*cells))**2
grid_peak, grid_max = ratio[grid_T.argmax()]*d, grid_T.max()
# Ten cells per hole and residual ringing limit the agreement.
assert abs(grid_peak/main - 1) < 0.02
assert 0.9 < grid_max < 1.1

# ---- sizes of neglected effects: iridium coating, rough resistivity ----
rho = 5e-8
omega = 2*pi*const.c/(main*1e-6)
skin = np.sqrt(2*rho/(omega*const.mu_0))
Z0 = const.mu_0*const.c
rs = rho/skin/Z0
k = 2*pi/main
Y, G, de, do = many.parts(main, h)
r, t, front, back = many.scatter(main, h)
h_in = -Y*(many.V @ front)
h_in[zero[0]] += 2
h_out = Y*(many.V @ back)
c, s = (de + do)/2, (do - de)/2
faces = (np.sum(abs(h_in)**2) + np.sum(abs(h_out)**2)
         - np.sum(abs(c*front - s*back)**2) - np.sum(abs(s*front - c*back)**2))
q = np.sqrt(k**2 - (pi/a)**2 + 0j)
z = np.linspace(0, h, 401)
Ez_mode = (front[0]*np.sin(q*(h-z)) + back[0]*np.sin(q*z))/np.sin(q*h)
Hz_mode = -1j*q/k*(back[0]*np.cos(q*z) - front[0]*np.cos(q*(h-z)))/np.sin(q*h)
walls = trapezoid((2*abs(Hz_mode)**2
                   + 6*(pi/(a*k))**2*abs(Ez_mode)**2)/a, z)
yy = np.linspace(-a/2, a/2, 2001)
profile = np.sqrt(2)/a*np.cos(pi*yy/a)
axial = np.gradient(profile, yy, edge_order=2)/k
wall_check = 2*trapezoid(profile**2 + axial**2, yy) + 2*a*axial[0]**2
assert abs(wall_check/((2 + 6*(pi/(a*k))**2)/a) - 1) < 1e-3
absorbed = rs*(faces + walls)
assert 0 < absorbed < 0.2


def flat_binding(eps):
    """Decay constant over k of the surface wave on a flat metal."""
    k0 = np.sqrt(-1/(1 + eps + 0j))
    km = np.sqrt(eps/(1 + eps) - eps + 0j)
    assert abs(km/eps + k0) < 1e-6*abs(k0)      # fields match at the surface
    return k0.real


eps_ir = 1 + 1j/(rho*const.epsilon_0*2*pi*const.c/(lam_bound*1e-6))
flat_ir = flat_binding(eps_ir)
flat_uv = flat_binding(-5.0)
assert flat_ir < 0.1*binding
decay = 1/np.sqrt((2*pi/d)**2 - k**2)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Period d", d, "um", ".0f")
show("Hole side a", a, "um", ".0f")
show("Film thickness h", h, "um", ".0f")
show("Hole cutoff wavelength", 2*a, "um", ".0f")
show("Open area fraction", a**2/d**2)
show("Radiative coupling g", g)
show("One mode: narrow peak", one_peaks[0], "um", ".2f")
show("One mode: main peak", one_peaks[1], "um", ".2f")
show("One mode: y at main peak", y1)
show("One mode: kappa*h at main peak", kap1*h)
show("One mode: nu at main peak", nu1)
show("One mode: critical thickness (at main-peak wavelength)", h_crit, "um")
show("One mode: highest T for 1000 um film, scan", thick_max)
show("One mode: same, closed formula", thick_formula)
show("Many modes: narrow peak", narrow, "um", ".2f")
show("Many modes: main peak", main, "um", ".2f")
show("Many modes: main peak frequency", const.c/(main*1e-6)/1e9, "GHz", ".1f")
show("Many modes: T at main peak", many.T(main, h), "", ".5f")
show("Larger basis: main peak", main_fine, "um", ".2f")
show("Many modes: T at 1.5 d", many.T(1.5*d, h))
show("Quality factor (long-wave half width)", quality, "", ".1f")
show("Highest T without the (+-1,0) TM orders", T_without)
show("Surface mode, odd, radiation removed", surface[0], "um", ".2f")
show("Surface mode, even, radiation removed", surface[1], "um", ".2f")
show("Time-domain grid: main peak", grid_peak, "um", ".1f")
show("Time-domain grid: T at peak", grid_max, "", ".3f")
show("Near-field decay length at main peak", decay, "um", ".1f")
show("H amplitude of each (+-1,0) order / incident", abs(h_out[side_orders[0]]))
show("Bound wave: kx*d/pi", kx*d/pi)
show("Bound wave: light-line wavelength", light, "um", ".1f")
show("Bound wave: free-space wavelength", lam_bound, "um", ".2f")
show("Bound wave: decay constant / k", binding)
show("Deep holes: decay constant / k, many modes", chi_large)
show("Deep holes: same, simple effective medium", chi_simple)
show("Deep holes: binding ratio, side a to a/2", chi_large/chi_small)
show("Iridium resistivity (rough input)", rho*1e8, "uOhm cm")
show("Iridium skin depth at main peak", skin*1e6, "um", ".3f")
show("Surface resistance / Z0", rs, "", ".2e")
show("Absorbed fraction at main peak, first order", absorbed, "", ".3f")
show("Flat iridium: decay constant / k at bound wave", flat_ir, "", ".2e")
show("Holes / flat iridium decay constant ratio", binding/flat_ir, "", ".0f")
show("Same shape scaled to 365 nm peak: period", d*365/main, "nm", ".0f")
show("Same shape scaled to 365 nm peak: hole side", a*365/main, "nm", ".0f")
show("Flat model metal, permittivity -5: decay constant / k", flat_uv)
print("OK")
```

Output:

```
Period d: 1100 um
Hole side a: 500 um
Film thickness h: 200 um
Hole cutoff wavelength: 1000 um
Open area fraction: 0.2066
Radiative coupling g: 0.1675
One mode: narrow peak: 1103.50 um
One mode: main peak: 1153.04 um
One mode: y at main peak: 0.574
One mode: kappa*h at main peak: 0.6256
One mode: nu at main peak: 0.8603
One mode: critical thickness (at main-peak wavelength): 622 um
One mode: highest T for 1000 um film, scan: 0.3918
One mode: same, closed formula: 0.392
Many modes: narrow peak: 1101.84 um
Many modes: main peak: 1146.10 um
Many modes: main peak frequency: 261.6 GHz
Many modes: T at main peak: 1.00000
Larger basis: main peak: 1145.99 um
Many modes: T at 1.5 d: 0.008379
Quality factor (long-wave half width): 20.2
Highest T without the (+-1,0) TM orders: 0.1489
Surface mode, odd, radiation removed: 1101.79 um
Surface mode, even, radiation removed: 1148.79 um
Time-domain grid: main peak: 1146.2 um
Time-domain grid: T at peak: 1.005
Near-field decay length at main peak: 623.5 um
H amplitude of each (+-1,0) order / incident: 2.075
Bound wave: kx*d/pi: 0.8
Bound wave: light-line wavelength: 2750.0 um
Bound wave: free-space wavelength: 2751.99 um
Bound wave: decay constant / k: 0.03803
Deep holes: decay constant / k, many modes: 0.02272
Deep holes: same, simple effective medium: 0.06537
Deep holes: binding ratio, side a to a/2: 9.082
Iridium resistivity (rough input): 5 uOhm cm
Iridium skin depth at main peak: 0.220 um
Surface resistance / Z0: 6.03e-04
Absorbed fraction at main peak, first order: 0.027
Flat iridium: decay constant / k at bound wave: 3.89e-04
Holes / flat iridium decay constant ratio: 98
Same shape scaled to 365 nm peak: period: 350 nm
Same shape scaled to 365 nm peak: hole side: 159 nm
Flat model metal, permittivity -5: decay constant / k: 0.5
OK
```
